Repulsion of two 90° kinks inside a 180° ferroelectric wall

A phase-field calculation of a 180° ferroelectric wall begins with a choice: start from a profile in which one polarization component reverses and the other is zero, or give the second component a small seed and make the cell wide enough for the wall to split. The first choice can mislead. If the second component is zero at the start, symmetry keeps it zero, and the relaxation converges even when the result is an energy saddle. In the fourfold quartic model the decision depends on the ratio c/b of the cross-coupling to the quartic coefficient. At c/b = 3 the wall consists of two 90° kinks that do not interact; just below 3 they repel.

**The model and its decoupling**

Let x be the coordinate along the wall normal, taken along the fourfold axis. The components P1 and P2 lie in the wall plane, so variation along x creates no bound charge, and the fourfold symmetry gives both the same gradient coefficient g. The energy per wall area is

F = ∫ dx [ (g/2)(P1'² + P2'²) + W ],

W = −(a/2)(P1² + P2²) + (b/4)(P1⁴ + P2⁴) + (c/2) P1² P2²,

with a, b, g > 0 and c > b. The uniform domains are (±P0, 0) and (0, ±P0), with P0² = a/b and Wmin = −a²/4b. The value 3 belongs to this convention, with b/4 and c/2 as prefactors. Misfit strain is left out at first and restored below, because it can change the outcome.

Rotate the components by 45°:

u = (P1 + P2)/√2,  v = (P1 − P2)/√2.

Then P1² + P2² = u² + v², P1⁴ + P2⁴ = (u⁴ + 6u²v² + v⁴)/2 and P1²P2² = (u² − v²)²/4. The coefficient of u⁴ and of v⁴ in W is (b + c)/8, and that of u²v² is 6b/8 − 2c/8 = (3b − c)/4. Define

β = (b + c)/2,  γ = (3b − c)/2,  q² = a/2b = P0²/2.

The local energy can now be written without approximation as

W − Wmin = (β/4)[(u² − q²)² + (v² − q²)²] + (γ/2)(u² − q²)(v² − q²).  (1)

To verify this, expand the right side. The quartic terms agree by the definitions. The coefficient of u² is −(β + γ)q²/2, which equals −a/2 because β + γ = 2b. The constant is (β + γ)q⁴/2 = a²/4b = −Wmin.

At c = 3b, γ vanishes and u and v are independent double-well fields. Each satisfies g u'' = βu(u² − q²). Inserting u = q tanh kx gives −2gk²q tanh kx sech² kx on the left and −βq³ tanh kx sech² kx on the right, so

k² = βq²/2g.

The gradient and local terms contribute equally to the kink energy, which is therefore

σ = g ∫ u'² dx = g q² k ∫ sech⁴y dy = (4/3) g k q².

Put the kink of u at x1 and that of v at x2, with d = x2 − x1 > 0. On the left u = v = −q, which is the domain (−P0, 0). On the right u = v = q, the domain (P0, 0). Between the kinks u = q and v = −q, which is (0, P0). Each kink is thus a 90° wall, and the pair is a 180° wall. At γ = 0 its energy is 2σ for any d.

**First derivation: the energy at fixed separation**

Take c slightly below 3b, so that γ is small and positive. Keep the actual c in β and k, and treat only the last term of (1) as the perturbation. Hold the zeros of u and v at x1 and x2 and minimize the energy otherwise. The fields change by an amount of order γ. Since the unperturbed kinks make the unperturbed energy stationary, this change affects the energy only at order γ². To first order, the interaction energy is therefore the perturbation evaluated on the unperturbed kinks. Both factors are negative there: u² − q² = −q² sech² k(x − x1), and likewise for v. Their product is positive, and

E(d) = (γq⁴/2k) J(z),  J(z) = ∫ sech²y sech²(y − z) dy,  z = kd.

For the integral set t = tanh y and T = tanh z. Then sech²y dy = dt and tanh(y − z) = (t − T)/(1 − tT), which gives sech²(y − z) = (1 − t²)(1 − T²)/(1 − tT)². Hence

J = (1 − T²) ∫₋₁¹ (1 − t²)/(1 − tT)² dt.

Since 1/(1 − tT)² is the t-derivative of 1/[T(1 − tT)], and 1 − t² vanishes at both ends, integration by parts gives

J = (1 − T²)(2/T) ∫₋₁¹ t/(1 − tT) dt.

With t/(1 − tT) = −1/T + 1/[T(1 − tT)] and ln[(1 + T)/(1 − T)] = 2z, the remaining integral is −2/T + 2z/T². Because (1 − T²)/T² = 1/sinh²z,

J = 4f(z),  f(z) = (z coth z − 1)/sinh²z,

E(d) = (2γq⁴/k) f(kd).  (2)

The sign of the force needs no numerical inspection of f. Write S(y) = sech²y, which is even and decreases away from zero. Then

J'(z) = −∫ S(z + s) S'(s) ds = −∫₀^∞ S'(s)[S(z + s) − S(z − s)] ds.

For z, s > 0 the point z + s lies farther from the origin than z − s, so the bracket is negative. S'(s) is also negative. Therefore J' < 0 at every z > 0. At first order the energy falls with separation throughout when γ > 0, rises throughout when γ < 0, and is flat when γ = 0.

For small z, z coth z − 1 = z²/3 − z⁴/45 + … and 1/sinh²z = (1/z²)(1 − z²/3 + …), so f = 1/3 − 2z²/15 + …. For γ > 0 the unsplit wall sits on a smooth energy maximum. For large z, f → 4(z − 1)e^(−2z), and the repulsion is short-ranged.

To turn a force into motion, assume relaxational dynamics, Γ ∂P/∂t = −δF/δP. A kink moving at speed ẋ has the drag coefficient per area

M = Γ ∫ u'² dx = (4/3) Γ k q².

Then Mẋ2 = −E'(d) and Mẋ1 = +E'(d). With E'(d) = 2γq⁴f'(kd), the separation obeys ḋ = −2E'/M, or

dz/dt = −(3γq²/Γ) f'(z).  (3)

Since f' < 0, the kinks part for γ > 0 and approach for γ < 0.

**Second derivation: the equation of motion**

The same law follows without an interaction energy. By (1), the field u obeys

Γ ∂u/∂t = g u'' − βu(u² − q²) − γu(v² − q²).

Write u = U + γu₁, where U = q tanh k(x − x1(t)), and let V be the unperturbed kink of v. Because nothing moves at γ = 0, ẋ1 is of order γ, and the time derivative of γu₁ is of order γ². The first-order terms are

−Γẋ1U' = γLu₁ − γU(V² − q²),  L = g∂² − β(3U² − q²).

Differentiating the static kink equation shows that LU' = 0: a shifted kink is still a solution. Multiply the first-order equation by U' and integrate over x. L is self-adjoint, so the term with u₁ vanishes. This is the condition for u₁ to stay bounded, and it fixes the speed:

Γẋ1 ∫U'² dx = γ ∫ UU'(V² − q²) dx.

Here UU' = q²k tanh y sech²y with y = k(x − x1), and V² − q² = −q² sech²(y − z). Thus

(4/3)Γkq² ẋ1 = −γq⁴K(z),  K(z) = ∫ tanh y sech²y sech²(y − z) dy.

The factor tanh y sech²y is odd and positive for y > 0, while sech²(y − z) is larger at y than at −y. Hence K > 0, and for γ > 0 the left kink moves left. Reflecting x about the midpoint and replacing (u, v) by (−v, −u) maps the pair onto itself and leaves the equations unchanged, so ẋ2 = −ẋ1.

To compare with (3), use tanh y sech²y = −½ d(sech²y)/dy and integrate by parts:

K = ½ ∫ sech²y ∂y sech²(y − z) dy = −½J'(z) = −2f'(z).

So ẋ1 = 3γq²f'/(2Γk), and ḋ = −2ẋ1 reproduces (3).

This route shows what each kink feels. At the core of v, v² is small. For γ > 0 the positive coupling (γ/2)u²v² is weaker there, so the double well of u is locally deeper. A kink of u has to pass through u = 0, which costs more in a deeper well, and it is pushed away from the core of v.

**What the two derivations assume**

Both treat γ/β as small, and both need well-defined kink positions and flat, parallel walls without noise. The first uses the existence of an energy. It gives the sign of the force before any law of motion is chosen; the drag enters only when the force becomes a speed. The second projects the equation of motion onto a uniform shift. It assumes first-order local relaxation from the start but never needs an energy at fixed d. The agreement checks the force on one kink and its drag. The factor of 2 in ḋ, which arises because both kinks move, enters both routes in the same way; the simulation that follows tests it.

Direct simulation of both fields gives a comparison outside the approximation. Starting at kd = 1, with time in units of Γ/a, c/b = 2.9 gives kd = 2.04 at time 100 and 2.90 at time 300; equation (3) gives 2.04 and 2.91. The third decimal of the simulated values depends on the grid. At c/b = 3.0 the separation stays at 1.000 up to time 100. At c/b = 3.1 it shrinks to 0.179, against 0.175 from (3). The change of sign at 3 is thus present in the full dynamics.

The parting soon becomes slow. For large z, −f' ≈ 8ze^(−2z), and integrating (3) to leading order gives e^(2z)/2z ≈ 24γq²t/Γ, or

z ≈ ½ ln(48γq²zt/Γ).

This leading form is approached slowly: at c/b = 2.9 and time 300 (in units of Γ/a) it gives z = 3.58, where (3) started from z = 1 gives 2.91. The separation has no upper limit in this model, but it grows only logarithmically. Once the kinks are parting, a relaxation that stops at a fixed force tolerance will report a finite separation set by that tolerance.

**Two limits that do not need small γ**

The first limit is the unsplit wall, P1 = P0 tanh κx with κ² = a/2g and P2 = 0. A small P2 evolves as Γ∂P2/∂t = −𝓜P2, where

𝓜 = −g∂² + a(c/b − 1) − (ac/b) sech²κx.

Try P2 = sech^s κx. Its second derivative is κ²[s² sech^s κx − s(s + 1) sech^(s+2) κx]. The sech^(s+2) terms cancel if gκ²s(s + 1) = ac/b, that is,

s(s + 1) = 2c/b.

The eigenvalue is λ = a(c/b − 1 − s²/2). Using s² = 2c/b − s,

λ = a(s − 2)/2.

The mode has no node, so it is the lowest. It is unstable when s < 2, which means c/b < 3. The threshold is therefore exact within the model. Near it, s ≈ 2 − (2/5)(3 − c/b), and λ ≈ −a(3 − c/b)/5. Equation (3) gives the same growth rate: f' ≈ −4z/15 leads to dz/dt = (4γq²/5Γ)z, and γq² = a(3 − c/b)/4. Grid diagonalization with spacing 0.05√(g/a) gives λ/a = −0.0203, −0.0001 and 0.0197 at c/b = 2.9, 3.0 and 3.1. These carry a grid offset of about −0.0001; as the spacing goes to zero they become −0.0202, 0 and 0.0198, the values of (s − 2)/2.

The second limit is large d. Linearized about a domain, the combinations (|u| ∓ |v|)/√2 decay at rates given by m² = 2(β ∓ γ)q²/g. For γ > 0 the difference φ = (|u| − |v|)/√2 is the slower one, with

m² = a(c/b − 1)/g.

Expression (2) contains the rate 2k instead, so it loses accuracy at large distance once kdγ/β is of order 1. The sign survives. The u kink lowers |u| and the v kink lowers |v|, and exchange symmetry makes their tails in φ equal and opposite:

φ = −Be^(−m(x − x1)) + Be^(−m(x2 − x)).

For a static profile the quantity T = (g/2)(u'² + v'²) − (W − Wmin) is constant between the kinks and zero outside. Lengthening the middle region at fixed zeros changes the energy by dE/dd = −T, as in mechanics, where the derivative of the action with respect to elapsed time is minus the conserved energy. Inserting the tails,

T = (g/2)(φ'² − m²φ²) = 2gm²B²e^(−md),

E → 2gmB²e^(−md).

This is repulsive for 1 < c/b < 3, provided B is not zero. At c/b = 2, where m = 1 in units of √(a/g), constrained minimization gives a rate of 0.987 and an energy 0.982 times this expression, with B read from a single wall. The two limits do not by themselves settle the force at intermediate d when c/b is far from 3.

**Misfit strain limits the separation**

In a crystal whose spontaneous strain follows the polarization axis, the middle domain does not fit the outer ones. Suppose the outer domains clamp the in-plane strain. The part of the strain that distinguishes the two axes is proportional to P1² − P2² = 2uv. The isotropic part depends only on P1² + P2², and the in-plane shear strain is proportional to P1P2. The energies of both keep the fourfold symmetry and are taken as absorbed in a, b and c, so c/b here means the value that includes them. The remaining elastic energy density is

W0[(1 − uv/q²)/2]²,

which is zero outside and W0 in the middle domain. For misfits −s and +s along the two axes, W0 = (C11 − C12)s², where s now denotes strain.

Let t₁ and t₂ be the two tanh profiles. The square is [2(1 − t₁t₂) − (1 − t₁²t₂²)]/4. The subtraction formula for tanh gives 1 − t₁t₂ = coth z (t₁ − t₂), whose integral is (2/k)z coth z. Writing t² = 1 − sech² gives (4 − 4f)/k for the integral of the second bracket. Together,

E_misfit = (W0/k)[z coth z − 1 + f(z)].

At large d this grows as W0d, a constant pull that overcomes the exponentially weak repulsion, so the separation is finite. At small z, the z² coefficient of the total energy times k is

−(2/15)(2γq⁴ + W0) + W0/3 = W0/5 − 4γq⁴/15.

To first order the wall splits only if W0 < (4/3)γq⁴.

**A layered ferroelectric in numbers**

The parameters are round values in the rough regime of SrBi2Ta2O9, which has in-plane polarization and a very small orthorhombic strain; the walls lie parallel to the layers. Take P0 = 20 µC/cm², susceptibility χ = 100, strain 0.07 %, C11 − C12 = 100 GPa and layer spacing 1.25 nm. The values c/b = 2.8 and g = 1.0×10⁻⁹ J m³/C² are chosen for illustration and are not known material data.

The curvature of W along the polarization is 2a = 1/(ε₀χ), so a = 5.65×10⁸ J m/C² and b = a/P0² = 1.41×10¹⁰ J m⁵/C⁴. Then γ = 0.1b, β = 1.9b and γ/β = 0.053. With q² = 0.02 C²/m⁴, the half-width is 1/k = √(2g/βq²) = 1.93 nm, and each 90° wall costs 13.8 mJ/m².

The interaction scale is 2γq⁴ = 1.13 MJ/m³. At d = 0, f = 1/3 and E = 1.13 MJ/m³ × 1.93 nm / 3 = 0.73 mJ/m². Full minimization gives 0.75 mJ/m². At d = 3.99 nm the two values are 0.164 and 0.162 mJ/m². The error of (2) at d = 0, relative to (2) itself, is 1.6 % at c/b = 2.90 and 0.8 % at 2.95; it halves with γ, as a second-order correction should.

The repulsion peaks at d = 2.1 nm with a pressure of 0.19 MJ/m³. A field along the middle domain's polarization that pushes equally hard is 0.19 MJ/m³ divided by 0.20 C/m², about 9.6 kV/cm.

The misfit density is 100 GPa × (7×10⁻⁴)² = 0.049 MJ/m³, a quarter of the peak repulsion. The wall still splits, and the balance lies at d = 5.4 nm both from the first-order energies and from minimization of the full fields. With the other parameters held fixed, the first-order condition puts the end of splitting at a strain of 0.27 %; the stability of the unsplit wall in the full model gives 0.28 %. A strain of roughly 1 %, as in tetragonal BaTiO3, would therefore keep the clamped wall of this example in one piece. For BaTiO3 itself this limit cannot be taken over: it depends on γq⁴, and the first-order transition of BaTiO3 requires sixth-order terms that the quartic model lacks.

Splitting an area of 10 nm × 10 nm gains 0.33 eV to first order and 0.34 eV with the full fields, compared with a thermal energy of 0.026 eV at 300 K. Pinning by the layers is the more serious omission. Estimated from the energy difference between kinks centred on and between layers, with a sinusoidal potential and the other field frozen, it is 0.026 MJ/m³ for the 1.93 nm half-width; the depinning force with both fields free is 0.025 MJ/m³. That is below the peak repulsion but half the misfit pull, so the kinks may stop somewhat short of 5.4 nm or somewhat beyond it. It does not keep this wall from starting to split: near a pinning minimum the pinning force also tends to zero, and it rises more slowly with displacement than the net repulsion. If g is four times smaller, the half-width is 0.97 nm and the pinning rises to 2.2 MJ/m³, eleven times the peak repulsion; the kinks then stay within about one layer spacing of where they form. The separation of 5.4 nm is thus a prediction of the continuum model, conditional on wide kinks, and not an observed property of SrBi2Ta2O9. Octahedral tilts and sixth-order polarization terms, both omitted, could also move the threshold away from c/b = 3.

For the phase-field calculation, the wall should be seeded with P2 whenever c/b < 3. What counts is the part of the seed that has the shape of the unstable mode, close to sech² κx near the threshold. Without misfit strain the force on this part is about a(3 − c/b)/5 times its amplitude; misfit strain reduces it. The seed should be large enough for this force to exceed the force tolerance; otherwise the relaxation can stop on the unsplit wall. A large initial force alone is no guarantee: a narrow seed starts with one, but first spreads and shrinks. The cell must also extend well beyond the expected pair, because a zero-gradient end attracts a kink with a strength that is not small in γ. In the example above, a margin of four decay lengths 1/m loses a kink, while six or more hold a centred pair near its expected separation. A pair that starts off centre can still drift to the nearer end and disappear: with an offset of 0.7 nm this happens before time 3000 Γ/a at a margin of six decay lengths, and between 3×10⁴ and 3×10⁵ Γ/a at a margin of eight. Whether the pair then stops at a physical distance depends on including the misfit strain and, for narrow kinks, the lattice. The remaining values are in the numerical output below.

Calculated quantities

```
TESTS (units a = b = g = 1)
90-deg wall relaxation energy, c/b=2.9: -1.332e-04
its growth when 3-c/b doubles: 4.17
error of first-order E(0), c/b=2.90: 1.59 %
error of first-order E(0), c/b=2.95: 0.77 %
far-field decay rate, c/b=2: 0.9872 (theory 1)
far-field energy / theory, c/b=2: 0.982
lowest P2 mode on unsplit wall, c/b=2.9: -0.02028
lowest P2 mode on unsplit wall, c/b=3.0: -0.00012
lowest P2 mode on unsplit wall, c/b=3.1: 0.01972
kd after start at kd=1: simulated, collective coordinate
  c/b=2.9, time 100: 2.038, 2.044
  c/b=2.9, time 300: 2.899, 2.906
  c/b=3.0, time 100: 1.000, 1.000
  c/b=3.1, time 100: 0.179, 0.175
EXAMPLE: inputs
P0 = 20 uC/cm2, susceptibility = 100, c/b = 2.8
g = 1.0e-09 J m3/C2, layer spacing = 1.25 nm
strain = 0.07 %, C11-C12 = 100 GPa
EXAMPLE: results
a = 5.647e+08 J m/C2, b = 1.412e+10 J m5/C4
gamma/beta = 0.0526
kink half-width 1/k = 1.931 nm
90-deg wall energy = 13.811 mJ/m2
d (nm), E first order, E full minimization (mJ/m2)
  0.00, 0.7269, 0.7509
  2.00, 0.4818, 0.4883
  3.99, 0.1636, 0.1622
  5.99, 0.0375, 0.0372
peak repulsion at kd = 1.072, d = 2.07 nm
peak repulsive pressure = 0.1914 MJ/m3
same as field on middle domain = 9.57 kV/cm
EXAMPLE: neglected effects
misfit energy density = 0.0490 MJ/m3
largest strain that allows splitting = 0.274 %
equilibrium d, first order = 5.41 nm
equilibrium d, full minimization = 5.40 nm
energy gained by splitting, 10x10 nm2 = 0.327 eV
thermal energy at 300 K = 0.0259 eV
layer pinning, half-width 1.93 nm: 2.55e-02 MJ/m3
layer pinning, half-width 0.97 nm: 2.15e+00 MJ/m3
```
